# Why molecular bonds raise nuclear straggling but not mean stopping

## Two hits that arrive together

Let an atom be a disk of area $\sigma$. A fast ion that crosses the disk loses a fixed energy $\epsilon$; an ion that misses loses nothing. Take a gas with $n$ diatomic molecules per volume and path length $t$, with every bond parallel to the beam. On a straight line, an ion that hits one atom of a molecule also hits the other.

Compare this gas with one in which the bonds are cut and the atoms scattered at random, at the same atomic density.

- Free atoms: the number of hits is Poisson distributed with mean $2nt\sigma$. The mean loss is $2nt\sigma\epsilon$ and the variance is $2nt\sigma\epsilon^2$.
- Aligned molecules: the number of double hits is Poisson distributed with mean $nt\sigma$, and each costs $2\epsilon$. The mean loss is again $2nt\sigma\epsilon$, but the variance is $nt\sigma(2\epsilon)^2=4nt\sigma\epsilon^2$.

The bond has not changed how much energy is lost on average. It has grouped the losses into fewer, larger portions, and straggling measures that grouping. Random orientation weakens the grouping, because few molecules then present both atoms to the same ion, but does not remove it.

## The general result on straight lines

Let the molecule be AB with bond length $d$. Four assumptions are used:

1. The molecules are placed independently, which is the meaning of "dilute" here.
2. The ion's straight line fixes both impact parameters.
3. Each atom takes the energy $T_A(b)\ge0$ or $T_B(b)\ge0$ that it would take if isolated.
4. The two transfers add.

For each atom define

$$S_i=\int d^2b\,T_i(b),\qquad W_i=\int d^2b\,T_i(b)^2 .$$

Let $\mathbf b$ be the ion's position relative to atom A in the plane normal to the beam. Relative to atom B it is $\mathbf b+\mathbf s$, where $\mathbf s$ is the projected bond vector from B to A.

**The sum over molecules.** Consider a large area $A$ around the ion's line. The number $N$ of molecules in it is Poisson distributed with mean $\nu=ntA$. One molecule contributes the factor

$$m(\lambda)=\frac1A\int d^2b\,\left\langle e^{\lambda(T_A+T_B)}\right\rangle ,$$

where the brackets average over orientation. Independent molecules multiply, so

$$\left\langle e^{\lambda\Delta E}\right\rangle=\sum_N\frac{e^{-\nu}\nu^N}{N!}m^N=e^{\nu(m-1)} .$$

Taking the logarithm cancels $A$:

$$\ln\left\langle e^{\lambda\Delta E}\right\rangle=nt\int d^2b\left\langle e^{\lambda(T_A+T_B)}-1\right\rangle .$$

The first derivative at $\lambda=0$ is the mean and the second is the variance.

**The mean.** The first derivative gives

$$\overline{\Delta E}=nt\left\langle\int d^2b\,T_A(b)+\int d^2b\,T_B(|\mathbf b+\mathbf s|)\right\rangle=nt(S_A+S_B).$$

In the second integral the variable is shifted by $\mathbf s$, which removes the bond vector. This works for each orientation separately, so no averaging is needed.

**The variance.** The second derivative contains $(T_A+T_B)^2=T_A^2+T_B^2+2T_AT_B$. The same shift turns the squares into $W_A$ and $W_B$. It cannot remove $\mathbf s$ from the product. Hence

$$\Omega^2=nt(W_A+W_B+2C),\qquad C=\left\langle\int d^2b\,T_A(b)\,T_B(|\mathbf b+\mathbf s|)\right\rangle .$$

Free atoms at the same density give $nt(W_A+W_B)$. The difference, $2ntC$, is the pair-correlation term. It is never negative, because neither transfer is negative, and it is positive if the two transfer functions overlap for some share of the orientations.

The name can be made literal. Let $\rho(s)$ be the probability per area for the projected bond. The density of A–B pairs in the projected plane is $(nt)^2+nt\,\rho(s)$: the first part comes from different molecules and the second from the same one. The first part gives $(nt)^2S_AS_B$, the product of the two mean losses, and cancels in the covariance. The second leaves $ntC$, which enters the variance twice.

On straight lines, then, random orientation is not the cause of the extra straggling. The bond is. Orientation sets the amount.

## How large the pair term is

**Isotropic bonds.** The cosine of the angle between bond and beam is uniform on $(-1,1)$, and $s=d\sin\theta$. Two values, $\cos\theta=\pm\sqrt{1-s^2/d^2}$, give the same $s$. Each carries probability density $1/2$, so the probability of a projected length between $s$ and $s+ds$ is

$$2\cdot\frac12\left|\frac{d\cos\theta}{ds}\right|ds=\frac{s\,ds}{d\sqrt{d^2-s^2}} .$$

Dividing by the ring area $2\pi s\,ds$ gives

$$\rho(s)=\frac{1}{2\pi d\sqrt{d^2-s^2}}\quad(s<d).$$

With $\mathbf b_1=\mathbf b$ and $\mathbf b_2=\mathbf b+\mathbf s$,

$$C=\int d^2b_1\int d^2b_2\,T_A(b_1)T_B(b_2)\,\rho(|\mathbf b_2-\mathbf b_1|).$$

**Short-range transfers.** If both transfers vanish well inside $d$, expand

$$\rho(s)\approx\frac1{2\pi d^2}\left(1+\frac{s^2}{2d^2}\right),\qquad s^2=b_1^2+b_2^2-2\,\mathbf b_1\cdot\mathbf b_2 .$$

The scalar product integrates to zero because each transfer depends only on distance. Therefore

$$C\approx\frac{S_AS_B}{2\pi d^2}\left(1+\frac{\langle b^2\rangle_A+\langle b^2\rangle_B}{2d^2}\right),$$

where $\langle b^2\rangle_i$ is weighted by $T_i$. To leading order the extra variance is $nt\,S_AS_B/(\pi d^2)$. The mean stopping and the bond length suffice to estimate it.

For equal atoms the relative excess in variance is $C/W$. Define the effective area $\sigma_{\rm eff}=S^2/W$, the area of a disk of uniform transfer with the same $S$ and $W$. Then

$$\frac CW\approx\frac{\sigma_{\rm eff}}{2\pi d^2}=\frac{2\sigma_{\rm eff}}{4\pi d^2}.$$

The partner lies somewhere on a sphere of area $4\pi d^2$, and a thin tube around the ion's line cuts that sphere twice. The excess is the chance that the partner sits in the tube.

**Any range.** A Fourier form avoids the expansion. Let $\tilde T_i(q)$ be the two-dimensional transform of $T_i$, and write

$$T_B(|\mathbf b+\mathbf s|)=\int\frac{d^2q}{(2\pi)^2}\tilde T_B(q)e^{i\mathbf q\cdot(\mathbf b+\mathbf s)} .$$

Integration over $\mathbf b$ with the weight $T_A(b)$ gives $\tilde T_A(q)$. The orientation average is that of a plane wave over a sphere,

$$\left\langle e^{i\mathbf q\cdot\mathbf s}\right\rangle=\frac12\int_{-1}^{1}d\mu\,e^{iqd\mu}=\frac{\sin qd}{qd} .$$

With $d^2q=2\pi q\,dq$,

$$C=\frac1{2\pi}\int_0^\infty q\,dq\,\tilde T_A(q)\tilde T_B(q)\frac{\sin qd}{qd}.$$

As $d\to0$ with equal atoms, $C\to W$: the molecule acts as one atom with doubled transfer. For long bonds $C$ falls as $1/d^2$.

## A case that can be solved and simulated

Let both atoms have $T=T_0e^{-b^2/2a^2}$. Completing the square,

$$b^2+|\mathbf b+\mathbf s|^2=2\left|\mathbf b+\tfrac12\mathbf s\right|^2+\tfrac12s^2 ,$$

so the overlap integral at fixed $\mathbf s$ is $\pi a^2T_0^2e^{-s^2/4a^2}$. Setting $s=0$ gives $W=\pi a^2T_0^2$. With $x=d/2a$ and $u=\cos\theta$, the isotropic average is

$$\frac CW=\int_0^1du\,e^{-x^2(1-u^2)}=\frac{F(x)}x,\qquad F(x)=e^{-x^2}\int_0^xdy\,e^{y^2},$$

where $F$ is the Dawson function. A bond fixed perpendicular to the beam has $s=d$ and gives $C/W=e^{-x^2}$.

For $d=1.5a$ these ratios are 0.697 and 0.570. A simulated gas with 0.05 molecules per $a^2$ and 150,000 ions tests them. The predicted mean is $0.05\cdot2\cdot2\pi T_0=0.628\,T_0$. The simulation gives 0.627 for free atoms and 0.629 for both kinds of molecule. The variances, in units of $T_0^2$, are:

| Gas | Simulated | Predicted |
|---|---:|---:|
| free atoms | 0.315 | 0.314 |
| random bonds | 0.534 | 0.533 |
| perpendicular bonds | 0.496 | 0.493 |

In the perpendicular gas every bond makes the same angle with the beam, and only its direction around the beam is random, yet the straggling rises too.

## Arsenic ions in a lithium dimer gas

Take 10 keV As ions crossing 10 cm of pure Li$_2$ at 0.01 Torr and 800 K. The bond length, from frozen-core CCSD in the def2-TZVPP basis, is 0.2725 nm. The def2-QZVPP basis shortens it by 0.0026 nm, which would raise the pair term by 1.9 %. Core correlation is left out. With the measured bond length, about 0.267 nm, the pair term would be about 4 % larger than the values below.

**Transfer to one atom.** In the centre-of-mass frame the struck atom keeps its speed $M_1v/(M_1+M_2)$ and turns through an angle $\theta$. Its velocity changes by $2M_1v\sin(\theta/2)/(M_1+M_2)$. It started at rest in the laboratory, so with $E=M_1v^2/2$

$$T=\frac{4M_1M_2}{(M_1+M_2)^2}E\sin^2\frac\theta2 .$$

The masses 74.922 u and 6.940 u give a largest transfer of 3104 eV. The angle follows from

$$\theta=\pi-2b\int_{r_0}^\infty\frac{dr}{r^2\sqrt{1-V(r)/E_c-b^2/r^2}},\qquad E_c=\frac{M_2E}{M_1+M_2},$$

where $r_0$ is the closest approach. The potential is the ZBL universal potential, a Coulomb repulsion between the nuclei multiplied by a fitted screening function; its screening length here is 0.0133 nm. "Straight" refers to the line joining the two encounters. A small-angle formula for $T$ itself would grow as $1/b^2$ near the nucleus and make $S$ diverge.

**Cross sections.** Integration gives $S=6.63$ eV nm² and $W=8195$ eV² nm² per atom. The short-range estimate is

$$C\approx\frac{(6.632)^2}{2\pi(0.2725)^2}\approx94.2\ \text{eV}^2\,\text{nm}^2 .$$

The $T$-weighted rms impact parameter is 0.0342 nm, so the next factor is $1+(0.0342/0.2725)^2\approx1.016$, which gives 95.7. The Fourier form and a direct average over orientations both give 95.85 eV² nm². The excess variance is $95.85/8195=1.17\,\%$.

**The cell.** There are 12.07 molecules per nm² of beam cross-section. Hence

- mean nuclear loss, either gas: $12.07\times2\times6.632\approx160$ eV;
- standard deviation, free atoms: $\sqrt{12.07\times2\times8195}\approx444.8$ eV;
- standard deviation, molecules: $\sqrt{12.07\times2\times(8195+95.85)}\approx447.4$ eV.

The bond adds 2314 eV² to the variance but 2.6 eV, or 0.6 %, to the standard deviation. The standard deviation exceeds the mean although no loss is negative, so the distribution is strongly skewed and a Gaussian of this width would misrepresent it.

**Energy.** The excess $C/W$ is 3.5 % at 2 keV, 1.2 % at 10 keV and 0.3 % at 50 keV. Since $d$ is fixed, the short-range formula reads this as a shrinking effective area $S^2/W$. That fits the picture of a faster ion having to come closer to a nucleus for a hard collision.

## Where straight lines fail

In one collision, an ion heavier than its target cannot be deflected by more than $\arcsin(M_2/M_1)$, here 5.3°. Over one bond length this still moves it sideways by up to 0.025 nm, comparable with the range of the transfer. Classical trajectories of the ion and both atoms include this deflection, the slowing between hits, and recoils that strike the partner.

For random bonds these trajectories change the mean by $-0.024\,\%$ and reduce $C$ from 95.85 to about 85 eV² nm², or by 11 %. Most of this reduction comes from slowing: weighted by transfer, the first hit costs $W/S\approx1240$ eV, 12 % of the ion's energy, and the second hit then transfers less. An estimate with slowing alone gives about 86 eV² nm². The larger part of the change comes from the smaller square of the second transfer, which this effective $C$ includes.

For bonds along the beam the outcome is different. The mean falls by 35 %, and the effective $C/W$ is $-0.19$ instead of the straight-line value $+1$. The first atom shadows the second, and straggling drops below that of free atoms. The statement that every orientation increases straggling therefore belongs to the straight-line model.

This is where random orientation matters for the mean. After a deflection the ion leaves on a new line, at nearly the same distance from the first atom. The partner is spread evenly over a sphere around that atom, so its distribution of distances from the line depends on how far the line passes from the centre, not on the line's direction. Ions deflected away from some partners are replaced by ions deflected towards others.

Other neglected effects are estimated as follows.

- **Electronic stopping.** The Lindhard–Scharff formula gives 0.57 eV nm² per atom. If this loss is also treated as short-ranged, $S$ in the pair term becomes $S+S_e$, which raises the term by roughly 18 %.
- **Thermal stretching.** At 800 K it lowers the pair term by 4 to 5 %. The bond is effectively frozen during the passage: the ion crosses it in 1.7 fs, against a vibration period of 98 fs.
- **Exclusion between molecules.** If centres cannot approach within $D$, a length $2D$ along the line is closed to a second molecule. This contributes about $-n^2t(2S)^2\,2D$ to the variance. Divided by $ntS^2/(\pi d^2)$, its magnitude is $8\pi nDd^2$, or $1.1\times10^{-7}$ for $D=0.5$ nm. The ratio grows with density, so the dilute-gas result cannot be carried over to a liquid or solid.
- **Slowing across the cell.** The mean loss is only 1.6 % of the ion energy, but both $W$ and $S$ grow with energy. The falling $W$ lowers the total variance by about 0.9 %. The falling $S$ lowers it by about another 0.4 %, because ions that have already lost more then lose less. Together this is about 1.3 %, slightly more than the bond adds. It does so almost equally in both gases, so their comparison stands, but a calculation of the total variance to this precision must include it.

## Use in practice

The conditions resemble those of a metal-vapour cell, but a pure Li$_2$ gas does not: real lithium vapour under such conditions is mostly atomic. This is the assumption that matters most. At fixed atomic density, if a fraction $f$ of the atoms is bound in dimers, the excess variance is $fC/W$. For an illustrative $f=0.05$ it falls from 1.17 % to about 0.06 %.

For a dilute, randomly oriented gas with transfers short-ranged compared with the bond, the following applies.

- Nuclear stopping calculated atom by atom can be used for the mean. Electronic stopping can change with the chemical bond, which assumption 3 leaves out.
- Compare $S_AS_B/[\pi d^2(W_A+W_B)]$, which is $S^2/(2\pi d^2W)$ for equal atoms, with the relative precision needed in the variance. If it is smaller, the bond can be ignored.
- Otherwise add $nt\,S_AS_B/(\pi d^2)$ to the free-atom variance, or place atoms in a simulation as randomly oriented pairs. Sampling each atom independently omits this term however many ions are run.
- If the molecules are instead aligned along the beam, follow the deflected trajectories. In the example the straight-line model then gives even the sign of the effect wrongly.
- These variances count all ions. A detector that rejects large deflections removes many hard collisions and changes both $S$ and $W$, so both must be recalculated for the accepted ions.

The main computed values are in the numerical output below.

## Computed results

```
Simulated gas, Gaussian transfer (T0 = 1, a = 1)
  bond 1.5 a, molecules per a^2: 0.05, ions: 150000
  predicted mean loss: 0.6283 T0
  atoms: mean 0.6267 T0, variance 0.3145, predicted 0.3142 T0^2
  random: mean 0.6293 T0, variance 0.5337, predicted 0.5332 T0^2
  perpendicular: mean 0.6294 T0, variance 0.4962, predicted 0.4932 T0^2
  C/W random: 0.6974, perpendicular: 0.5698
Li2 bond, frozen-core CCSD
  bond length, def2-TZVPP: 0.2725 nm
  shift on going to def2-QZVPP: -0.00261 nm
  resulting change of pair term: 1.91 %
As ion on Li atoms, ZBL potential
  ion energy: 10 keV; masses: 74.922 u, 6.940 u
  screening length: 0.01330 nm
  largest transfer to one atom: 3104 eV
  T at b = 0.00 nm: 3103.6 eV
  T at b = 0.02 nm: 1422.3 eV
  T at b = 0.05 nm: 143.2 eV
  T at b = 0.10 nm: 4.1 eV
  S per atom: 6.632 eV nm^2 (published fit: 6.625 eV nm^2)
  W per atom: 8195.2 eV^2 nm^2
  T-weighted rms impact parameter: 0.0342 nm
  C, Fourier form: 95.85 eV^2 nm^2
  C, direct orientation average: 95.85 eV^2 nm^2
  C, short-range estimate: 94.24 eV^2 nm^2
  C, with next correction: 95.73 eV^2 nm^2
  variance excess C/W at 2 keV: 3.455 %
  variance excess C/W at 10 keV: 1.170 %
  variance excess C/W at 50 keV: 0.318 %
Gas cell of pure Li2
  0.01 Torr, 800 K, 10 cm
  molecules per area: 12.071 nm^-2
  mean nuclear loss, either gas: 160.11 eV
  straggling (standard deviation), free atoms: 444.79 eV
  straggling (standard deviation), molecules: 447.39 eV
  extra variance: 2314 eV^2
Neglected effects
  C with three-body motion: 85.1 +- 0.3 eV^2 nm^2
  mean change, random bonds: -0.024 +- 0.001 %
  mean change, bonds along beam: -34.94 %
  C/W, bonds along beam, three-body motion: -0.188 (straight lines: 1)
  electronic stopping per atom (Lindhard-Scharff): 0.573 eV nm^2
  rough change of pair term by it: 18 %
  thermal bond stretching, change of pair term: -4.2 %
  ion transit over bond: 1.70 fs; vibration period: 98 fs
  molecule-molecule exclusion (core 0.5 nm) / pair term: 1.1e-07
  mean loss / ion energy: 1.60 %
```
